**Burstein-Moss shift in n-type InSb: parabolic bands and the Kane model**

For vertical heavy-hole to conduction transitions at $T = 0$ and electron density $n$, with $k_F = (3\pi^2n)^{1/3}$, $\gamma = \hbar^2k_F^2/2m_e$ and $\gamma_h = \hbar^2k_F^2/2m_h$, the absorption edge rises by $(1 + m_e/m_h)\gamma$ for parabolic bands and by $\varepsilon_F + \gamma_h$ in the two-band Kane model, where $\varepsilon_F = (E_g/2)\left[\sqrt{1 + 4\gamma/E_g} - 1\right] < \gamma$. Here $E_g$ is the gap, $m_e$ and $m_h$ are the band-edge electron and heavy-hole masses, and a finite spin-orbit splitting $\Delta$ (D in the code) replaces the quadratic by $E(E - E_g)(E + \Delta) = P^2k^2(E + 2\Delta/3)$, with $P$ fixed by $m_e$; the inputs are rough low-temperature sizes for InSb. The program builds the $8\times8$ Kane Hamiltonian from its definition and asserts the closed $3\times3$ block, agreement with the cubic and the closed form in random directions, the band-edge mass, the mirror light-hole band, the heavy-hole optical matrix element, and the ordering two-band $\le$ finite $\Delta$ $<$ parabolic over a sweep of $n$ and $\Delta$. It fills the states of a periodic box explicitly and asserts the Fermi energies, the shifts, the Kane factor $1 + (m_e/m_h)(1 + \varepsilon_F/E_g)$ and the density of states. It also asserts the convergence of the power series in $\gamma/E_g$ at 0.2 and its divergence at 0.3 and at the example, the logarithmic slope in $n$ by finite differences, and the Sommerfeld shift of the chemical potential at 77 K against quadrature. At $n = 10^{18}\ \text{cm}^{-3}$ the output gives shifts of 0.2696 eV (parabolic), 0.1664 eV (two-band Kane), 0.1716 eV (finite $\Delta$) and 0.1736 eV (free-electron term added), together with edge wavelengths, the sensitivity to $m_e$ and a table against $n$.

## Check in Python

```python
# Burstein-Moss shift in n-type InSb (T = 0, vertical heavy-hole -> conduction transitions).
# kF = (3 pi^2 n)^(1/3), gam = hbar^2 kF^2/2me, gam_h = hbar^2 kF^2/2mh.
# Parabolic: shift = (1 + me/mh) gam.
# Two-band Kane eps(1+eps/Eg) = hbar^2 k^2/2me: epsF = (Eg/2)(sqrt(1+4 gam/Eg)-1) < gam,
# shift = epsF + gam_h.  Finite spin-orbit D: E(E-Eg)(E+D) = P^2 k^2 (E+2D/3).
# Units: eV, nm, masses in m0.  Inputs are rough low-temperature sizes for InSb.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/2m0 in eV nm^2
HC = sc.h * sc.c / sc.e * 1e6                    # eV um
Eg, me, mh, D, nr, T = 0.24, 0.014, 0.4, 0.8, 4.0, 77.0
n_cm = 1e18
n = n_cm * 1e-21
DBIG = 1e5                                       # stands for D -> infinity

def kfermi(dens): return (3 * np.pi**2 * dens)**(1 / 3)
def kane(g): return 0.5 * Eg * (np.sqrt(1 + 4 * g / Eg) - 1)
def P2(d, free=False): return C * (1 / me - (1 if free else 0)) * Eg * (Eg + d) / (Eg + 2 * d / 3)
def dos(e): return (me / C)**1.5 / (2 * np.pi**2) * np.sqrt(e * (1 + e / Eg)) * (1 + 2 * e / Eg)
def cubic_roots(k, d):
    q = P2(d) * k * k
    return np.sort(np.roots([1, d - Eg, -Eg * d - q, -2 * q * d / 3]).real)

# 8x8 Hamiltonian on (S,X,Y,Z) x spin, built from its definition
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]
Lm = np.zeros((3, 4, 4), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    Lm[a, b + 1, c + 1] = -1j
    Lm[a, c + 1, b + 1] = 1j
LS = sum(np.kron(Lm[a], sig[a]) for a in range(3))
Ps = np.kron(np.diag([1., 0, 0, 0]), np.eye(2))
V = []
for a in range(3):
    m = np.zeros((4, 4), complex); m[0, a + 1] = 1j; m[a + 1, 0] = -1j
    V.append(np.kron(m, np.eye(2)))
def H0(d): return Eg * Ps + d / 3 * (LS - (np.eye(8) - Ps))
def H(kv, d, free=False):
    h = H0(d) + np.sqrt(P2(d, free)) * sum(kv[a] * V[a] for a in range(3))
    return h + (C * np.dot(kv, kv) * np.eye(8) if free else 0)
def ev(k, d, free=False): return np.linalg.eigvalsh(H(np.array([0, 0, k]), d, free))

kF = kfermi(n); gam = C * kF**2 / me; gam_h = C * kF**2 / mh
eK = kane(gam); e3 = cubic_roots(kF, D)[2] - Eg
s_par = (1 + me / mh) * gam; s_K = eK + gam_h; s_3 = e3 + gam_h; s_naive = (1 + me / mh) * eK

# closed 3x3 block for k along z
I8 = np.eye(8, dtype=complex)
u_dn = (I8[3] + 1j * I8[5]) / np.sqrt(2)
B = np.array([1j * I8[0], np.sqrt(2/3) * I8[6] - np.sqrt(1/3) * u_dn,
              np.sqrt(1/3) * I8[6] + np.sqrt(2/3) * u_dn]).T
Pk = np.sqrt(P2(D)) * kF
blk = np.array([[Eg, np.sqrt(2/3) * Pk, np.sqrt(1/3) * Pk], [np.sqrt(2/3) * Pk, 0, 0], [np.sqrt(1/3) * Pk, 0, -D]])
assert np.allclose(H(np.array([0, 0, kF]), D) @ B, B @ blk, atol=1e-12)

# random directions: isotropy, twofold degeneracy, cubic, closed form, mirror light hole
rng = np.random.default_rng(1)
for _ in range(20):
    v = rng.normal(size=3); v /= np.linalg.norm(v); k = rng.uniform(0.05, 0.8)
    r = cubic_roots(k, D)
    assert np.allclose(np.linalg.eigvalsh(H(k * v, D)), np.repeat([r[0], r[1], 0, r[2]], 2), atol=1e-10)
    w = np.linalg.eigvalsh(H(k * v, DBIG)); e = kane(C * k * k / me)
    assert abs(w[7] - Eg - e) < 1e-5 and abs(w[2] + e) < 1e-5   # O(1/DBIG) remainder
# band-edge mass; heavy hole curves upward when only the free term acts on it
ks = 2e-3
for d, fr in [(D, False), (D, True), (DBIG, False)]:
    assert abs(C * ks**2 / (ev(ks, d, fr)[7] - Eg) / me - 1) < 2e-4
assert abs(ev(kF, D, True)[4] - C * kF**2) < 1e-12
# ordering two-band <= finite D < parabolic
for dens in np.logspace(-6, -1.5, 10):
    k = kfermi(dens); g = C * k * k / me
    for d in [0.0, 0.1, 0.8, 5.0]:
        assert kane(g) - 1e-12 <= ev(k, d)[7] - Eg < g

# explicit filling of a periodic box
Lbox, M = 2400.0, 18000
a = np.arange(-134, 135)
s2 = (a[:, None]**2 + a[None, :]**2).ravel()
r2 = np.bincount(s2[s2 <= M], minlength=M + 1)
r3 = np.zeros(M + 1, dtype=np.int64)
for c in a:
    r3[c * c:] += r2[:M + 1 - c * c]
sh = np.nonzero(r3)[0]; mult = 2 * r3[sh]; kk = 2 * np.pi / Lbox * np.sqrt(sh)
def band(d): return np.linalg.eigvalsh(H0(d)[None] + np.sqrt(P2(d)) * kk[:, None, None] * V[2][None])[:, 7] - Eg
def fill(ec):
    o = np.argsort(ec); i = np.searchsorted(np.cumsum(mult[o]), n * Lbox**3)
    return ec[o[i]], np.min(ec[o[i:]] + C * kk[o[i:]]**2 / mh)
ec2 = band(DBIG)
box = [fill(C * kk**2 / me), fill(ec2), fill(band(D))]
for (ef, s), (ef0, s0) in zip(box, [(gam, s_par), (eK, s_K), (e3, s_3)]):
    assert abs(ef / ef0 - 1) < 1e-3 and abs(s / s0 - 1) < 1e-3   # shell discreteness
factor = 1 + me / mh * (1 + eK / Eg)
assert abs(box[1][1] / box[1][0] / factor - 1) < 1e-3
assert abs(s_naive / box[1][1] - 1) > 1e-2
g_box = mult[np.abs(ec2 - eK) < 0.005].sum() / (0.01 * Lbox**3)
assert abs(g_box / dos(eK) - 1) < 1e-2
assert abs(quad(dos, 0, eK)[0] / n - 1) < 1e-7
gpar = lambda e: (me / C)**1.5 / (2 * np.pi**2) * np.sqrt(e)
n_par_eK = quad(gpar, 0, eK)[0]
assert n_par_eK < n

# power series of y + y^2 = x (y = eps/Eg, x = gam/Eg) by recursion
co = [0.0, 1.0]
for j in range(2, 61):
    co.append(-sum(co[i] * co[j - i] for i in range(1, j)))
assert co[2:4] == [-1.0, 2.0]
ser = lambda x: sum(cj * x**j for j, cj in enumerate(co))
assert abs(ser(0.2) - kane(0.2 * Eg) / Eg) < 1e-7
assert abs(ser(0.3)) > 1 and abs(ser(gam / Eg)) > 1e10
n_conv = brentq(lambda x: C * kfermi(x)**2 / me - Eg / 4, 1e-7, 1e-2, xtol=1e-16)

# logarithmic slope
def slope_fd(dens, h=1e-3):
    return np.log((ev(kfermi(dens * np.exp(h)), DBIG)[7] - Eg) / (ev(kfermi(dens * np.exp(-h)), DBIG)[7] - Eg)) / (2 * h)
slope = 2 / 3 * (Eg + eK) / (Eg + 2 * eK)
assert abs(slope_fd(n) - slope) < 1e-4
assert abs(slope_fd(1e-7) - 2 / 3) < 5e-3 and abs(slope_fd(1e2) - 1 / 3) < 5e-3

# optical matrix element and light-hole edge
w, U = np.linalg.eigh(H(np.array([0, 0, kF]), DBIG))
a2 = (Eg + eK) / (Eg + 2 * eK)
assert abs(np.sum(np.abs(U[:, 6:].conj().T @ V[0] @ U[:, 4:6])**2) - a2) < 1e-5
s_lh = w[7] - w[2] - Eg
assert abs(s_lh - 2 * eK) < 1e-5 and s_lh > s_K

# refinements
e_free = ev(kF, D, True)[7] - Eg
kT = sc.k * T / sc.e
dens_T = lambda mu: quad(lambda k: k * k * expit((mu - kane(C * k * k / me)) / kT), 0, 3 * kF, points=[kF], limit=200, epsabs=1e-14)[0] / np.pi**2
mu = brentq(lambda x: dens_T(x) - n, 0.05, 0.3, xtol=1e-13)
dlng = (1 + 2 * eK / Eg) / (2 * eK * (1 + eK / Eg)) + 2 / (Eg + 2 * eK)
dmu_S = -np.pi**2 / 6 * kT**2 * dlng
assert abs((mu - eK) / dmu_S - 1) < 0.03          # neglected (kT)^4 terms
photon = lambda e: Eg + e + me / mh * e * (1 + e / Eg)
width = photon(mu + kT * np.log(9)) - photon(mu - kT * np.log(9))
q = nr * 2 * np.pi * (Eg + s_K) / (HC * 1e3)
ct = np.linspace(-1, 1, 201)
dq = gam_h * (1 - (1 - q / kF)**2)
assert abs(gam_h - np.min(C * (kF**2 - 2 * kF * q * ct + q * q) / mh) - dq) < 1e-12

def p(label, val, unit=""): print(f"{label}: {val:.4g} {unit}".rstrip())
print(f"inputs (rough): Eg {Eg} eV, me {me} m0, mh {mh} m0, D {D} eV, nr {nr}")
print(f"n {n_cm:.0e} cm^-3 = {n:.0e} nm^-3, T for refinement {T:.0f} K")
p("hbar^2/2m0", C, "eV nm^2"); p("kF", kF, "nm^-1"); p("hbar^2 kF^2/2m0", C * kF**2, "eV")
p("parabolic EF = gam", gam, "eV"); p("gam_h", gam_h, "eV"); p("1 + me/mh", 1 + me / mh)
p("parabolic shift", s_par, "eV"); p("gam/Eg", gam / Eg); p("sqrt(1+4 gam/Eg)", np.sqrt(1 + 4 * gam / Eg))
p("two-band Kane epsF", eK, "eV"); p("1 + epsF/Eg", 1 + eK / Eg); p("Kane shift", s_K, "eV")
p("Kane shift / parabolic shift", s_K / s_par); p("parabolic minus Kane shift", s_par - s_K, "eV")
p("correct Kane factor", factor); p("misapplied (1+me/mh) epsF", s_naive, "eV")
for lab, s in [("undoped", 0.0), ("parabolic", s_par), ("two-band Kane", s_K), ("finite D", s_3)]:
    print(f"edge {lab}: {Eg + s:.4f} eV = {HC / (Eg + s):.3f} um")
p("E_P two-band", 1.5 * Eg / me, "eV"); p("E_P finite D", P2(D) / C, "eV"); p("E_P finite D, free term", P2(D, True) / C, "eV")
p("finite-D epsF", e3, "eV"); p("finite-D shift", s_3, "eV")
p("finite-D epsF with free term", e_free, "eV"); p("shift with free term", e_free + gam_h, "eV")
print(f"box L {Lbox:.0f} nm shifts: {box[0][1]:.4f}, {box[1][1]:.4f}, {box[2][1]:.4f} eV")
p("g Kane at epsF", dos(eK), "eV^-1 nm^-3"); p("g from box count", g_box, "eV^-1 nm^-3")
p("g Kane / g parabolic at epsF", dos(eK) / gpar(eK)); p("parabolic n up to epsF", n_par_eK * 1e21, "cm^-3")
p("gam - gam^2/Eg", gam - gam**2 / Eg, "eV"); p("n where gam = Eg/4", n_conv * 1e21, "cm^-3")
p("d ln epsF / d ln n", slope); p("two-band s weight a^2 at kF", a2); p("two-band light-hole shift", s_lh, "eV")
p("kT", kT, "eV"); p("g'/g at epsF", dlng, "eV^-1")
p("mu - epsF quadrature", mu - eK, "eV"); p("mu - epsF Sommerfeld", dmu_S, "eV")
p("10-90% edge width", width, "eV"); p("photon q", q, "nm^-1"); p("q/kF", q / kF); p("max lowering from q", dq, "eV")
for m in [0.013, 0.015]:
    g = C * kF**2 / m
    print(f"me {m} m0: parabolic {g + gam_h:.4f} eV, Kane {kane(g) + gam_h:.4f} eV")
for x in [1e16, 1e17, 1e18, 1e19]:
    k2 = kfermi(x * 1e-21)**2; g = C * k2 / me; gh = C * k2 / mh
    print(f"n {x:.0e} cm^-3: parabolic {g + gh:.4f} eV, Kane {kane(g) + gh:.4f} eV, ratio {(kane(g) + gh) / (g + gh):.3f}")
print("OK")
```

Printed output:

```
inputs (rough): Eg 0.24 eV, me 0.014 m0, mh 0.4 m0, D 0.8 eV, nr 4.0
n 1e+18 cm^-3 = 1e-03 nm^-3, T for refinement 77 K
hbar^2/2m0: 0.0381 eV nm^2
kF: 0.3094 nm^-1
hbar^2 kF^2/2m0: 0.003646 eV
parabolic EF = gam: 0.2605 eV
gam_h: 0.009116 eV
1 + me/mh: 1.035
parabolic shift: 0.2696 eV
gam/Eg: 1.085
sqrt(1+4 gam/Eg): 2.311
two-band Kane epsF: 0.1573 eV
1 + epsF/Eg: 1.656
Kane shift: 0.1664 eV
Kane shift / parabolic shift: 0.6174
parabolic minus Kane shift: 0.1031 eV
correct Kane factor: 1.058
misapplied (1+me/mh) epsF: 0.1628 eV
edge undoped: 0.2400 eV = 5.166 um
edge parabolic: 0.5096 eV = 2.433 um
edge two-band Kane: 0.4064 eV = 3.050 um
edge finite D: 0.4116 eV = 3.012 um
E_P two-band: 25.71 eV
E_P finite D: 23.05 eV
E_P finite D, free term: 22.73 eV
finite-D epsF: 0.1625 eV
finite-D shift: 0.1716 eV
finite-D epsF with free term: 0.1645 eV
shift with free term: 0.1736 eV
box L 2400 nm shifts: 0.2696, 0.1664, 0.1716 eV
g Kane at epsF: 0.01331 eV^-1 nm^-3
g from box count: 0.0133 eV^-1 nm^-3
g Kane / g parabolic at epsF: 2.974
parabolic n up to epsF: 4.695e+17 cm^-3
gam - gam^2/Eg: -0.02221 eV
n where gam = Eg/4: 1.106e+17 cm^-3
d ln epsF / d ln n: 0.4776
two-band s weight a^2 at kF: 0.7164
two-band light-hole shift: 0.3147 eV
kT: 0.006635 eV
g'/g at epsF: 8.042 eV^-1
mu - epsF quadrature: -0.0005827 eV
mu - epsF Sommerfeld: -0.0005824 eV
10-90% edge width: 0.03151 eV
photon q: 0.008239 nm^-1
q/kF: 0.02663
max lowering from q: 0.0004791 eV
me 0.013 m0: parabolic 0.2896 eV, Kane 0.1750 eV
me 0.015 m0: parabolic 0.2522 eV, Kane 0.1588 eV
n 1e+16 cm^-3: parabolic 0.0125 eV, Kane 0.0120 eV, ratio 0.956
n 1e+17 cm^-3: parabolic 0.0581 eV, Kane 0.0489 eV, ratio 0.842
n 1e+18 cm^-3: parabolic 0.2696 eV, Kane 0.1664 eV, ratio 0.617
n 1e+19 cm^-3: parabolic 1.2513 eV, Kane 0.4742 eV, ratio 0.379
OK
```
